# Voigt factors in the piezoelectric d and e matrices: test program

```python
"""Voigt factors of the piezoelectric matrices.
Result under test: with T4 = T23 and S4 = 2*S23 (engineering shear),
    d14 = 2*d123   and   e14 = e123.
P polarization, T stress, S strain, E electric field,
P_i = d_ijk T_jk = e_ijk S_jk at constant field; c stiffness, s compliance.
Part 1: ball-and-spring zinc-blende crystal, responses from its energy.
Part 2: random tensors without symmetry. Part 3: point-group averages.
Part 4: CdTe plate with rough typical material values.
"""
import itertools
import numpy as np
from scipy.constants import epsilon_0

PAIRS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
VOIGT = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
n111 = np.ones(3) / np.sqrt(3)
nn = np.outer(n111, n111)


def close(a, b, rtol=1e-10, atol=1e-12):
    return np.allclose(a, b, rtol=rtol, atol=atol)


def stiffness_tensor(matrix):
    return matrix[VOIGT[:, :, None, None], VOIGT[None, None, :, :]]


def compliance_tensor(stiffness):
    # inverse on symmetric tensors; rotations are the null space
    return np.linalg.pinv(stiffness.reshape(9, 9), rcond=1e-10).reshape(3, 3, 3, 3)


# ---------- Part 1: microscopic model, lattice constant = 1 ----------
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4
volume, charge = 0.25, 1.0
k_stretch, k_bend = 1.0, 0.3


def cell_energy(v):
    """v = nine displacement gradients, then three sublattice shifts."""
    r = bonds @ (np.eye(3) + v[:9].reshape(3, 3)).T + v[9:]
    change = r @ r.T - bonds @ bonds.T
    return (k_stretch * np.sum(np.diag(change)**2)
            + k_bend * np.sum(change[np.triu_indices(4, 1)]**2))


h = 1e-5
steps = h * np.eye(12)
hess = np.array([[(cell_energy(a + b) - cell_energy(a - b)
                   - cell_energy(b - a) + cell_energy(-a - b)) / (4 * h * h)
                  for b in steps] for a in steps])
H_gg, H_gu, H_ug, H_uu = hess[:9, :9], hess[:9, 9:], hess[9:, :9], hess[9:, 9:]


def polarization_at_gradient(gradient):
    shift = -np.linalg.solve(H_uu, H_ug @ gradient.ravel())
    return charge * shift / volume


basis = np.zeros((12, 9))
for col, (j, k) in enumerate(PAIRS):
    basis[3 * j + k, col] = 1
    basis[3 * k + j, col] = 1
basis[9:, 6:] = np.eye(3)


def response_to_load(stress, field):
    """Minimize energy - volume*T_jk*S_jk - charge*shift.E."""
    force = np.concatenate([volume * stress.ravel(), charge * field])
    x = basis @ np.linalg.solve(basis.T @ hess @ basis, basis.T @ force)
    return x[:9].reshape(3, 3), charge * x[9:] / volume


assert np.linalg.eigvalsh(basis.T @ hess @ basis).min() > 0
e_model = np.zeros((3, 3, 3))
for j in range(3):
    for k in range(3):
        single = np.zeros((3, 3))
        single[j, k] = 1
        e_model[:, j, k] = polarization_at_gradient(single)
shear = np.zeros((3, 3))
shear[1, 2] = shear[2, 1] = 1
zero3, zero33 = np.zeros(3), np.zeros((3, 3))
tol = dict(rtol=1e-6, atol=1e-7)  # finite-difference Hessian

e123_m = e_model[0, 1, 2]
e14_m = polarization_at_gradient(shear / 2)[0]  # S23 = 1/2, S4 = 1
strain_T, pol_T = response_to_load(shear, zero3)
d14_m = pol_T[0]  # T4 = 1
strain_E, _ = response_to_load(zero33, np.array([1.0, 0, 0]))
d123_m = strain_E[1, 2]  # tensor strain per field
relaxed = (H_gg - H_gu @ np.linalg.solve(H_uu, H_ug)) / volume
c44_m = relaxed[5, 5]

assert abs(e123_m) > 0.01 and abs(d123_m) > 0.01
assert close(e_model, e_model.transpose(0, 2, 1), **tol)
assert close(e14_m, e123_m, **tol)
assert close(d14_m, 2 * d123_m, **tol)
assert close(strain_E[1, 2] + strain_E[2, 1], d14_m, **tol)
assert close(e14_m, d14_m * c44_m, **tol)
assert close(e123_m, 2 * c44_m * d123_m, **tol)
d33_111_m = n111 @ response_to_load(nn, zero3)[1]
e33_111_m = n111 @ polarization_at_gradient(nn)
assert close(d33_111_m, d14_m / np.sqrt(3), **tol)
assert close(e33_111_m, 2 * e14_m / np.sqrt(3), **tol)

# ---------- Part 2: general crystal, no symmetry ----------
rng = np.random.default_rng(4)
root = rng.normal(size=(6, 6))
c_mat = root @ root.T + 6 * np.eye(6)
c_ten = stiffness_tensor(c_mat)
d_ten = rng.normal(size=(3, 3, 3))
d_ten = (d_ten + d_ten.transpose(0, 2, 1)) / 2
e_ten = np.einsum('ilm,lmjk->ijk', d_ten, c_ten)
s_ten = compliance_tensor(c_ten)
d_mat, e_mat = np.zeros((3, 6)), np.zeros((3, 6))
e_mat_tensor_strain = np.zeros((3, 6))
for J, (j, k) in enumerate(PAIRS):
    unit = np.zeros((3, 3))
    unit[j, k] = unit[k, j] = 1
    d_mat[:, J] = np.einsum('ijk,jk->i', d_ten, unit)
    e_mat_tensor_strain[:, J] = np.einsum('ijk,jk->i', e_ten, unit)
    engineering = unit if j == k else unit / 2
    e_mat[:, J] = np.einsum('ijk,jk->i', e_ten, engineering)
    factor = 1 if j == k else 2
    assert close(d_mat[:, J], factor * d_ten[:, j, k])
    assert close(e_mat[:, J], e_ten[:, j, k])
    assert close(e_mat_tensor_strain[:, J], factor * e_ten[:, j, k])
assert close(e_mat, d_mat @ c_mat)
assert not close(e_mat_tensor_strain, d_mat @ c_mat, rtol=1e-2)
s44_ratio = np.linalg.inv(c_mat)[3, 3] / s_ten[1, 2, 1, 2]
assert close(s44_ratio, 4)
T_rand = rng.normal(size=(3, 3))
T_rand = T_rand + T_rand.T
S_rand = np.einsum('ijkl,kl->ij', s_ten, T_rand)
T_col = np.array([T_rand[p] for p in PAIRS])
S_col = np.array([S_rand[p] * (1 if p[0] == p[1] else 2) for p in PAIRS])
assert close(np.sum(T_rand * S_rand), T_col @ S_col)
assert close(T_col, c_mat @ S_col)

# ---------- Part 3: zinc-blende point group ----------
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            group.append(np.diag(signs) @ np.eye(3)[list(perm)])
assert len(group) == 24
for op in group:  # each operation must map the four bonds on themselves
    assert {tuple(b) for b in bonds @ op.T} == {tuple(b) for b in bonds}


def rotate(tensor, op):
    for axis in range(tensor.ndim):
        tensor = np.moveaxis(np.tensordot(op, tensor, axes=(1, axis)), 0, axis)
    return tensor


def group_average(rank):
    start = rng.normal(size=(3,) * rank)
    return sum(rotate(start, op) for op in group) / len(group)


allowed = np.zeros((3, 3, 3))
for p in itertools.permutations(range(3)):
    allowed[p] = 1
average3 = group_average(3)
assert abs(average3[0, 1, 2]) > 1e-3
assert close(average3, average3[0, 1, 2] * allowed)
assert close(e_model, e123_m * allowed, **tol)
assert close(group_average(1), 0)  # no pyroelectric vector
assert close(group_average(4)[1, 2, 0, 0], 0)  # no S23 from E1 squared
assert close(group_average(5)[0, 1, 2, 1, 2], 0)  # no P1 from S23 squared

# ---------- Part 4: CdTe plate, SI inside, rough inputs ----------
e14, c11, c12, c44 = 0.03, 54e9, 37e9, 20e9
eps_r, stress, field = 10.0, 2e6, 1e6
cubic = np.diag([c11 - c12] * 3 + [c44] * 3)
cubic[:3, :3] += c12
s_cd = compliance_tensor(stiffness_tensor(cubic))
e_cd = e14 * allowed
d_cd = np.einsum('ilm,lmjk->ijk', e_cd, s_cd)
d123 = d_cd[0, 1, 2]
d14 = e14 / c44
assert close(d14, 2 * d123, atol=0)

S_plate = np.einsum('ijkl,kl->ij', s_cd, stress * shear)
S4 = S_plate[1, 2] + S_plate[2, 1]
P_e = np.einsum('ijk,jk->i', e_cd, S_plate)[0]
P_d = d14 * stress
assert close(P_e, P_d, atol=0) and close(P_e, e14 * S4, atol=0)
P_half = d123 * stress
P_double = 2 * e_cd[0, 1, 2] * S4

S23_field = np.einsum('ijk,i->jk', d_cd, np.array([field, 0, 0]))[1, 2]
S4_field = d14 * field
assert close(S4_field, 2 * S23_field, atol=0)

S_111 = np.einsum('ijkl,kl->ij', s_cd, stress * nn)
P_111 = n111 @ np.einsum('ijk,jk->i', e_cd, S_111)
d33_111 = d14 / np.sqrt(3)
e33_111 = 2 * e14 / np.sqrt(3)
assert close(P_111, d33_111 * stress, atol=0)
assert close(e33_111, np.einsum('ijk,i,j,k->', e_cd, n111, n111, n111), atol=0)
d33_wrong = np.einsum('ijk,i,j,k->', d14 * allowed, n111, n111, n111)
assert close(d33_wrong / d33_111, 2)

# neglected effects, with rough inputs
flow_stress, breakdown = 10e6, 1e7
second_order_e, stray_strain = 3.0, 1e-4
c44_slope, warming = 2e-4, 50.0
resistivity, thickness, conductivity = 1e7, 0.5e-3, 6.0
coupling = e14**2 / (epsilon_0 * eps_r * c44)
maxwell_strain = epsilon_0 * eps_r * field**2 / c44
second_order = second_order_e * stray_strain / e14
heat = field**2 / resistivity
heating = heat * thickness**2 / (8 * conductivity)
assert max(coupling, maxwell_strain / S4_field, second_order,
           c44_slope * warming) < 0.05
assert stress < flow_stress and field < breakdown

uC = 100.0  # C/m2 to uC/cm2
print("MODEL CRYSTAL (dimensionless)")
print(f"e123 from one displacement gradient: {e123_m:.6f}")
print(f"e14 from pure shear, S4 = 1: {e14_m:.6f}")
print(f"d123 from tensor strain in field: {d123_m:.6f}")
print(f"d14 from shear stress, T4 = 1: {d14_m:.6f}")
print(f"c44: {c44_m:.6f}")
print(f"ratios e14/e123, d14/d123: {e14_m/e123_m:.5f}, {d14_m/d123_m:.5f}")
print(f"[111] d33/d14, e33/e14: {d33_111_m/d14_m:.5f}, {e33_111_m/e14_m:.5f}")
print(f"s44/s2323, random crystal: {s44_ratio:.5f}")
print("CdTe PLATE, rough inputs")
print(f"e14 = e123: {e14*uC:.2f} uC/cm2 = {e14:.3f} C/m2")
print(f"c11, c12, c44: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"relative permittivity: {eps_r:.0f}")
print(f"stress: {stress/1e6:.1f} MPa; field: {field/1e8:.3f} MV/cm")
print("CdTe PLATE, results")
print(f"d14: {d14*1e12:.3f} pm/V; d123: {d123*1e12:.3f} pm/V")
print(f"shear S4 under stress: {S4:.3e}; S23: {S_plate[1, 2]:.3e}")
print(f"P1 by d road: {P_d*uC:.3e} uC/cm2")
print(f"P1 by e road: {P_e*uC:.3e} uC/cm2")
print(f"wrong P1, d123*T4: {P_half*uC:.3e} uC/cm2")
print(f"wrong P1, 2*e123*S4: {P_double*uC:.3e} uC/cm2")
print(f"shear angle S4 in field: {S4_field*1e6:.3f} microrad")
print(f"tensor strain S23 in field: {S23_field:.3e}")
print(f"[111] d33: {d33_111*1e12:.3f} pm/V; wrong: {d33_wrong*1e12:.3f} pm/V")
print(f"[111] e33: {e33_111*uC:.3f} uC/cm2")
print(f"[111] P under stress: {P_111*uC:.3e} uC/cm2")
print(f"[111] wrong P: {d33_wrong*stress*uC:.3e} uC/cm2")
print("NEGLECTED EFFECTS, rough inputs")
print(f"piezoelectric stiffening of c44: {100*coupling:.3f} %")
print(f"plastic flow stress: {flow_stress/1e6:.0f} MPa; used: {100*stress/flow_stress:.0f} %")
print(f"breakdown field: {breakdown/1e8:.2f} MV/cm; used: {100*field/breakdown:.0f} %")
print(f"Maxwell-stress axial strain scale: {maxwell_strain:.2e}")
print(f"  relative to S4 in field: {100*maxwell_strain/S4_field:.2f} %")
print(f"second-order e coefficient: {second_order_e*uC:.0f} uC/cm2")
print(f"stray axial strain: {stray_strain:.1e}; change of e14: {100*second_order:.1f} %")
print(f"c44 slope: {100*c44_slope:.3f} %/K; over {warming:.0f} K: {100*c44_slope*warming:.1f} %")
print(f"resistivity: {resistivity*100:.1e} ohm cm; thickness: {thickness*1e3:.1f} mm")
print(f"thermal conductivity: {conductivity/100:.2f} W/(cm K)")
print(f"leakage heat: {heat/1e6:.2f} W/cm3; centre warmer by {heating:.1e} K")
print("finished without a failed check")
```

Running it gives:

```
MODEL CRYSTAL (dimensionless)
e123 from one displacement gradient: -0.739130
e14 from pure shear, S4 = 1: -0.739130
d123 from tensor strain in field: -1.416667
d14 from shear stress, T4 = 1: -2.833333
c44: 0.260870
ratios e14/e123, d14/d123: 1.00000, 2.00000
[111] d33/d14, e33/e14: 0.57735, 1.15470
s44/s2323, random crystal: 4.00000
CdTe PLATE, rough inputs
e14 = e123: 3.00 uC/cm2 = 0.030 C/m2
c11, c12, c44: 54, 37, 20 GPa
relative permittivity: 10
stress: 2.0 MPa; field: 0.010 MV/cm
CdTe PLATE, results
d14: 1.500 pm/V; d123: 0.750 pm/V
shear S4 under stress: 1.000e-04; S23: 5.000e-05
P1 by d road: 3.000e-04 uC/cm2
P1 by e road: 3.000e-04 uC/cm2
wrong P1, d123*T4: 1.500e-04 uC/cm2
wrong P1, 2*e123*S4: 6.000e-04 uC/cm2
shear angle S4 in field: 1.500 microrad
tensor strain S23 in field: 7.500e-07
[111] d33: 0.866 pm/V; wrong: 1.732 pm/V
[111] e33: 3.464 uC/cm2
[111] P under stress: 1.732e-04 uC/cm2
[111] wrong P: 3.464e-04 uC/cm2
NEGLECTED EFFECTS, rough inputs
piezoelectric stiffening of c44: 0.051 %
plastic flow stress: 10 MPa; used: 20 %
breakdown field: 0.10 MV/cm; used: 10 %
Maxwell-stress axial strain scale: 4.43e-09
  relative to S4 in field: 0.30 %
second-order e coefficient: 300 uC/cm2
stray axial strain: 1.0e-04; change of e14: 1.0 %
c44 slope: 0.020 %/K; over 50 K: 1.0 %
resistivity: 1.0e+09 ohm cm; thickness: 0.5 mm
thermal conductivity: 0.06 W/(cm K)
leakage heat: 0.10 W/cm3; centre warmer by 5.2e-04 K
finished without a failed check
```
